# Critical Radius of a Metal-Silicide Nucleus That Emits Self-Interstitials

## Definitions and conventions

A crystal of silicon at temperature $T$ contains a dissolved metal M at concentration $C_M$ and silicon self-interstitials I at concentration $C_I$. A silicide of fixed composition, with $y$ silicon atoms per metal atom, can form inside it. The silicide occupies a volume $\Omega_p$ per metal atom, and the silicon crystal occupies $\Omega_{\rm Si}$ per atom. The nucleus is a sphere of radius $r$ containing $n$ metal atoms, so that

$$
n=\frac{4\pi r^3}{3\Omega_p}. \tag{1}
$$

Its interface with silicon has a free energy $\sigma$ per area, taken as isotropic and independent of $r$. The external pressure is set to zero.

The supersaturations are

$$
S_M=\frac{C_M}{C_M^{\rm eq}},\qquad S_I=\frac{C_I}{C_I^{\rm eq}}. \tag{2}
$$

Here $C_I^{\rm eq}$ is the equilibrium concentration of self-interstitials in silicon. The reference $C_M^{\rm eq}$ is the metal concentration that coexists with unstrained silicide across a flat interface **when $C_I=C_I^{\rm eq}$**. The last condition is needed because the solubility itself depends on $C_I$, as equation (11) will show.

Both solutes are dilute, and their reservoirs are so large that forming one nucleus leaves $C_M$ and $C_I$ unchanged.

## Volume balance and emission

A nucleus with $n$ metal atoms fills the volume $n\Omega_p$. Before it formed, this volume held $n\Omega_p/\Omega_{\rm Si}$ silicon atoms. The silicide keeps $ny$ of them. If the silicide is to fit its cavity without strain, the others must leave. Let them leave as self-interstitials, $\beta$ per metal atom:

$$
\beta=\frac{\Omega_p}{\Omega_{\rm Si}}-y. \tag{3}
$$

The case treated first is $\beta>0$. The dissolved metal sits in interstitial positions and frees no lattice site when it leaves solution. Volume changes of the lattice around isolated solute atoms are neglected.

## Free energy of the nucleus

Let $g_p$ be the free energy of bulk silicide per metal atom, and let $\mu_M$, $\mu_I$ and $\mu_{\rm Si}$ be the chemical potentials of dissolved metal, self-interstitials and lattice silicon. Forming the nucleus has these effects:

- $n$ metal atoms leave solution, which contributes $-n\mu_M$.
- $n(y+\beta)$ silicon atoms leave the lattice, which contributes $-n(y+\beta)\mu_{\rm Si}$.
- $n\beta$ self-interstitials appear, which contributes $+n\beta\mu_I$.
- Silicide and interface appear, which contributes $ng_p+4\pi r^2\sigma$.

The sum, with the terms in $\beta$ collected, is

$$
\Delta G=n\left[g_p-y\mu_{\rm Si}-\mu_M+\beta(\mu_I-\mu_{\rm Si})\right]+4\pi r^2\sigma. \tag{4}
$$

The chemical potentials follow from the entropy of mixing. For $N_I$ interstitials on $N$ equivalent sites, the number of arrangements is $N!/[N_I!(N-N_I)!]$. Stirling's formula gives the derivative of its logarithm with respect to $N_I$ as $\ln[(N-N_I)/N_I]$. With $f_I$ the free energy of one interstitial apart from this entropy,

$$
\mu_I=f_I+kT\ln\frac{N_I}{N-N_I}\simeq f_I+kT\ln\frac{N_I}{N}, \tag{5}
$$

where the last form holds for $N_I\ll N$. At equilibrium, moving a silicon atom from the lattice to an interstitial site costs no free energy, so $\mu_I=\mu_{\rm Si}$ at $C_I=C_I^{\rm eq}$. To leading order in the solute concentrations, $\mu_{\rm Si}$ does not change with $C_I$. Subtracting the equilibrium form of (5) from its general form therefore gives

$$
\mu_I-\mu_{\rm Si}=kT\ln S_I. \tag{6}
$$

The metal obeys a law of the same form as (5). At the reference state the interface is flat, so the surface term drops out, and $\mu_I-\mu_{\rm Si}=0$. Coexistence means that the bracket in (4) vanishes, hence $\mu_M^{\rm eq}=g_p-y\mu_{\rm Si}$. It follows that

$$
\mu_M-(g_p-y\mu_{\rm Si})=\mu_M-\mu_M^{\rm eq}=kT\ln S_M. \tag{7}
$$

Inserting (6) and (7) in (4) yields

$$
\Delta G=-ng+4\pi r^2\sigma,\qquad
g=kT\left(\ln S_M-\beta\ln S_I\right). \tag{8}
$$

The quantity $g$ is the driving energy per metal atom. The signs have a direct meaning: an excess of metal favours precipitation because metal is consumed, and an excess of self-interstitials opposes it because more of them must be made.

## Critical radius and barrier

With (1), equation (8) becomes a function of $r$ alone:

$$
\Delta G(r)=4\pi r^2\sigma-\frac{4\pi r^3}{3\Omega_p}g,\qquad
\frac{d\Delta G}{dr}=8\pi r\sigma-\frac{4\pi r^2}{\Omega_p}g. \tag{9}
$$

For $r>0$ the slope vanishes when $2\sigma=rg/\Omega_p$. Therefore

$$
\boxed{r^*=\frac{2\sigma\Omega_p}{g}
=\frac{2\sigma\Omega_p}{kT\left(\ln S_M-\beta\ln S_I\right)}}. \tag{10}
$$

A positive radius requires $g>0$, or $S_M>S_I^\beta$. The second derivative is $8\pi\sigma-8\pi rg/\Omega_p$. At $r^*$, where $r^*g/\Omega_p=2\sigma$, it equals $-8\pi\sigma$, so the stationary point is a maximum. Smaller nuclei lower their free energy by dissolving, larger ones by growing.

Solving (10) for the metal concentration at which a sphere of given radius $r$ is critical gives

$$
C_M(r)=C_M^{\rm eq}\,S_I^{\beta}\exp\!\left(\frac{2\sigma\Omega_p}{rkT}\right). \tag{11}
$$

The exponential is the usual effect of curvature. The factor $S_I^\beta$ remains for a flat interface: excess self-interstitials raise the apparent solubility of the metal.

For the barrier, substitute $g=2\sigma\Omega_p/r^*$ in (9):

$$
W^*=4\pi r^{*2}\sigma-\frac{8\pi}{3}r^{*2}\sigma
=\frac{4\pi}{3}\sigma r^{*2}. \tag{12}
$$

Since $n^*g=8\pi\sigma r^{*2}/3$ by (1) and (10), one also has $W^*=n^*g/2$.

## Limits and related cases

For $S_I=1$, equation (10) reduces to the result with metal supersaturation alone. At fixed $S_M>1$, the driving energy vanishes at

$$
S_b=S_M^{1/\beta},\qquad
r^*=\frac{2\sigma\Omega_p}{\beta kT\ln(S_b/S_I)}. \tag{13}
$$

The second form follows from $\ln S_M=\beta\ln S_b$. As $S_I$ approaches $S_b$ from below, $r^*$ diverges. At or above $S_b$, both terms of the slope in (9) are non-negative and the surface term is positive, so a nucleus of any size tends to shrink.

Vacancies can supply part of the volume. Suppose that $v$ vacancies are absorbed and $\beta-v$ interstitials emitted per metal atom. A vacancy has chemical potential $kT\ln S_V$, with $S_V$ its concentration relative to equilibrium. The cost of making room is then

$$
(\beta-v)kT\ln S_I-v\,kT\ln S_V. \tag{14}
$$

If interstitials and vacancies are in local equilibrium with each other, $S_IS_V=1$ and $-\ln S_V=\ln S_I$. The cost is again $\beta kT\ln S_I$, whatever the value of $v$. Without that equilibrium, $S_V$ must be kept as a separate variable.

If $\beta<0$, the silicide needs less room than the silicon it consumes, and a strain-free nucleus absorbs $|\beta|$ interstitials per metal atom. The same balance applies, and excess interstitials then reduce $r^*$. For $\beta=0$ they drop out.

## Worked example: copper silicide

Take Cu$_3$Si in silicon at 973 K, where $kT=0.08385$ eV. The silicon lattice parameter, 0.5431 nm, gives $\Omega_{\rm Si}=0.02002$ nm$^3$. A rough formula volume of 0.046 nm$^3$, shared by three copper atoms, gives $\Omega_p=0.01533$ nm$^3$. With $y=1/3$,

$$
\beta=\frac{0.01533}{0.02002}-0.3333\simeq0.432 .
$$

The other inputs are rough or chosen: $\sigma=3.0$ eV/nm$^2$, $C_M=2\times10^{17}$ cm$^{-3}$, $C_M^{\rm eq}=10^{16}$ cm$^{-3}$ and $S_I=10$. Thus $S_M=20$, and

$$
g=0.2512-0.0835=0.1677\ {\rm eV}.
$$

The interstitial term takes away one third of the driving energy supplied by the metal. The critical radius and barrier are

$$
r^*=\frac{2(3.0)(0.01533)}{0.1677}\simeq0.55\ {\rm nm}=5.5\ \text{Å},
$$

$$
W^*=\frac{4\pi}{3}(3.0)(0.5486)^2\simeq3.8\ {\rm eV}=45\,kT .
$$

The nucleus holds about 45 copper atoms and has emitted about 20 interstitials. The two values of 45 agree because $W^*=n^*g/2$ and $g$ happens to be close to $2kT$ here.

With $T$, $S_M$ and $\sigma$ held fixed, the effect of $S_I$ is:

| $S_I$ | $r^*$ (nm) | $W^*$ (eV) |
|---:|---:|---:|
| 0.1 | 0.27 | 0.95 |
| 1 | 0.37 | 1.7 |
| 10 | 0.55 | 3.8 |
| 100 | 1.09 | 15 |

For strain-free silicide, growth is blocked at $S_b\simeq1.0\times10^3$. This value is exponential in $1/\beta$, and $\beta$ rests on a rough formula volume and on a room-temperature lattice parameter, with thermal expansion ignored. A formula volume of 0.045 or 0.047 nm$^3$ gives $S_b\simeq1.3\times10^3$ or $0.8\times10^3$, and $W^*=3.5$ or 4.1 eV at $S_I=10$. The barrier responds more strongly than the radius because $W^*\propto r^{*2}$. At the small end, the continuum picture is strained: scaling by volume, the nucleus at $S_I=0.1$ has only about $45(0.275/0.549)^3\simeq6$ copper atoms.

## Residual strain

Equation (10) assumes that exactly $\beta$ interstitials leave per metal atom. Suppose instead that $b$ leave. The silicide is then too large for its cavity by the relative volume $e=(\beta-b)\Omega_{\rm Si}/\Omega_p$, or by the linear misfit $\varepsilon=e/3$ when $e$ is small.

Let the cavity, of radius $R$, expand by the fraction $x$. The silicide is compressed uniformly by $\varepsilon-x$, with energy density $\tfrac92K(\varepsilon-x)^2$, where $K$ is its bulk modulus. In an isotropic matrix, radial force balance requires $u'+2u/r$ to be constant. The solution that decays at large distance is $u=xR^3/r^2$. Its strains are $-2xR^3/r^3$ radially and $xR^3/r^3$ in each of the two transverse directions. They sum to zero, so only the shear modulus $G$ enters, and the energy density is $6Gx^2R^6/r^6$. Integration over the matrix gives

$$
\int_R^\infty 4\pi r^2\,\frac{6Gx^2R^6}{r^6}\,dr
=8\pi Gx^2R^3=\frac{4\pi R^3}{3}\,6Gx^2 . \tag{15}
$$

The total per silicide volume is $\tfrac92K(\varepsilon-x)^2+6Gx^2$. Setting its derivative to zero gives $9K(\varepsilon-x)=12Gx$, hence $x=3K\varepsilon/(3K+4G)$. Substitution gives the minimum $18KG\varepsilon^2/(3K+4G)$. With $\varepsilon=e/3$ and multiplication by $\Omega_p$, the energy per metal atom is

$$
w=\frac{\kappa}{2}(\beta-b)^2,\qquad
\kappa=\frac{4KG}{3K+4G}\frac{\Omega_{\rm Si}^2}{\Omega_p}. \tag{16}
$$

The nucleus minimizes $b\,kT\ln S_I+w$ with respect to $b$. The condition $kT\ln S_I=\kappa(\beta-b)$ gives

$$
\beta-b=\frac{kT\ln S_I}{\kappa},\qquad
\beta kT\ln S_I-\min_b\left(b\,kT\ln S_I+w\right)=\frac{(kT\ln S_I)^2}{2\kappa}. \tag{17}
$$

For rough moduli $K=100$ GPa and $G=60$ GPa, $\kappa=7.25$ eV. About 0.027 interstitials per copper atom are withheld, and the saving is 0.0026 eV, or 1.5 percent of $g$. With the interface area kept at its unstrained value, $r^*$ falls by about the same percentage and $W^*$ by about twice as much. The compressed silicide also has a slightly smaller interface. If $\sigma$ acts on that smaller area, with the strain still given by (17), the reductions at $S_I=10$ become about 2.5 percent in $r^*$ (measured as the unstrained radius) and 6 percent, or $2.7\,kT$, in $W^*$. If $\sigma$ is also treated as an interface stress that compresses the silicide further, they become about 3 and 8 percent, or $3.4\,kT$. That extra compression is not caused by the interstitials: it lowers $W^*$ by about 2.6 percent even at $S_I=1$. Neglecting residual strain is then a small error in the radius, but not in a Boltzmann factor containing $W^*$.

The saving grows as $(\ln S_I)^2$, while $g$ shrinks as $S_I$ rises. At $S_I=100$, again with the unstrained interface area, it lowers $r^*$ from 1.09 to about 0.97 nm and $W^*$ from 15 to about 12 eV. The value of $S_I$ that blocks growth rises from $1.0\times10^3$ to roughly $2\times10^3$.

Neglecting emission altogether is a much larger error. For $b=0$, equation (16) gives 0.68 eV per copper atom, against $kT\ln S_M=0.25$ eV. The volume misfit is then 0.565, beyond the range of linear elasticity, so the first figure is an order of magnitude. It nevertheless indicates that a nucleus under these conditions needs a way to make room.

## Other corrections

**Curvature of the interface.** The radius is about one silicon lattice parameter, so a constant $\sigma$ is doubtful. Let $\sigma(r)=\sigma(1-2\ell/r)$, where $\ell$ is a small length, and let $r_0$ be the radius (10). The surface energy is $4\pi\sigma(r^2-2\ell r)$, and zero slope gives $r^2-r_0r+r_0\ell=0$. The root that is a maximum and tends to $r_0$ as $\ell\to0$ is

$$
r^*_\ell=\tfrac12\left(r_0+\sqrt{r_0^2-4r_0\ell}\right),\qquad \ell<\frac{r_0}{4}. \tag{18}
$$

For trial values $\ell=+0.05$ and $-0.05$ nm, the radius is 0.49 and 0.59 nm, while the barrier is 1.8 and 5.9 eV. The radius changes by about 10 percent, the barrier by about half. The rough value of $\sigma$ itself matters as much: at fixed $g$, $r^*\propto\sigma$ and $W^*\propto\sigma^3$, so lowering or raising $\sigma$ by 20 percent gives a barrier of 1.9 or 6.5 eV.

**Charge of the metal.** Interstitial copper is a singly charged donor. If it is the only dopant and is fully ionized, neutrality reads $2n_i\sinh\eta=C_M$, where $n_i$ is the intrinsic carrier density and $kT\eta$ the rise of the Fermi level above its intrinsic position. Removing an ion together with an electron adds to $g$ the difference between $kT\eta$ at $C_M$ and at $C_M^{\rm eq}$:

$$
\Delta g=kT\left[\operatorname{arsinh}\frac{C_M}{2n_i}
-\operatorname{arsinh}\frac{C_M^{\rm eq}}{2n_i}\right]. \tag{19}
$$

A rough $n_i=10^{18}$ cm$^{-3}$ gives 0.008 eV, about 5 percent of $g$. Other dopants would change this estimate.

## Where the emitted interstitials go

The fixed value of $S_I$ is a severe restriction. Take a rough $C_I^{\rm eq}=10^7$ cm$^{-3}$, which is uncertain by orders of magnitude. Then $C_I=10^8$ cm$^{-3}$ at $S_I=10$. A cube holding as many interstitials as one critical nucleus emits has an edge of

$$
\left(\frac{19.5}{10^8\ {\rm cm^{-3}}}\right)^{1/3}\simeq58\ \mu{\rm m}.
$$

Nuclei spaced this closely, or closer, would change $S_I$ substantially unless sinks removed the emitted atoms.

In a closed crystal without sinks or vacancies, let a fraction $X$ of the copper precipitate. Even large precipitates, for which curvature is negligible, stop growing when

$$
S_M(1-X)=\left(S_I+\frac{\beta XC_M}{C_I^{\rm eq}}\right)^{\beta}. \tag{20}
$$

Solving this numerically by bracketing the root gives $X\simeq1.2\times10^{-7}$ for strain-free silicide; allowing the residual strain of (17) raises it to about $3\times10^{-7}$. Appreciable precipitation in this model thus requires the interstitials to be removed or annihilated. The model keeps the matrix free of dislocations. In the strained stopping state the volume misfit is about 0.1 and the pressure in the silicide, $kT\ln S_I/\Omega_{\rm Si}$, is about 5 GPa. By the rough criterion that the pressure exceed $G$ times the Burgers vector (0.384 nm) divided by the radius, precipitates larger than 4 to 5 nm could punch out dislocation loops at this pressure, so real large precipitates need not stop at this fraction.

There is also a kinetic restriction. An interstitial just emitted is localized beside the nucleus, whereas (6) counts it as spread through the reservoir. With one site per silicon atom and no binding to the nucleus, a specified site is occupied with probability $C_I\Omega_{\rm Si}$. Occupying it costs $-kT\ln(C_I\Omega_{\rm Si})=2.84$ eV relative to the reservoir. Roughly 50 such sites border the critical nucleus, and allowing any of them lowers the cost to about 2.5 eV; a factor of 100 in $C_I^{\rm eq}$ shifts it by about 0.4 eV. A path through such states can therefore rise above $W^*$, and $W^*$ alone does not fix the nucleation rate.

## Relation to real silicon

The example describes heavily contaminated silicon; its copper concentration is far above that of a clean device wafer. Real crystals also break the assumptions of a uniform, maintained $S_I$ and of nucleation away from defects. Copper silicide can form colonies associated with dislocations, which can absorb self-interstitials and offer favourable sites. The first effect can be sized here: lowering the local $S_I$ from 100 to 1, at fixed $T$, $S_M$ and $\sigma$, reduces $r^*$ from 1.09 to 0.37 nm. For gettering, this means that in a crystal with excess self-interstitials, $S_I>1$, a region whose sinks lower $S_I$ towards 1 favours silicides with $\beta>0$, provided that the metal can reach it and that its supersaturation there is no lower than elsewhere. Where $S_I<1$ in the rest of the crystal, dislocations that restore $S_I=1$ locally have the opposite effect on $r^*$.

Numerical values quoted here were computed with a short program.
